**Spin lifetimes in a Rashba gas: kinetic equation and random flights**

For weak precession, out-of-plane spin decays at the rate $4\alpha^2k^2\tau$ and in-plane spin at $2\alpha^2k^2\tau$ (atomic units), where $\alpha$ is the Rashba strength, $k$ the wave number and $\tau$ the time between isotropic, spin-conserving collisions. The program finds the decay rates as eigenvalues of the kinetic equation on a ring of directions. It asserts that they agree with these formulas up to corrections of relative order $(\Omega\tau)^2$, where $\Omega=2\alpha k$, and that the ratio of the rates approaches two as $\Omega\tau\to0$. It also sends 100,000 spinors through random flights under the Rashba Hamiltonian and asserts that the spin left after 4 ps agrees with the kinetic equation within five standard errors. For the example, with $\Omega\tau=0.173$, the output shows leading-order lifetimes of 3.79 ps out of plane and 7.58 ps in plane, and a ratio of 2.06 from the full kinetic equation. Further assertions cover the thermal factor, a linear Dresselhaus term, forward-peaked scattering and spin loss in collisions. Of these, the assumed Dresselhaus term of one fifth of $\alpha$ changes the ratio most, splitting the in-plane lifetime into 5.2 and 11.9 ps.

## Check in Python

```python
"""Dyakonov-Perel spin relaxation in a two-dimensional Rashba gas.

Result under test (atomic units), for weak precession Omega*tau << 1:
    1/T_z = 4 alpha^2 k^2 tau,   1/T_inplane = 2 alpha^2 k^2 tau
H = k^2/2m + alpha (k_y sigma_x - k_x sigma_y); Omega = 2 alpha k is the
precession rate, tau the time between isotropic, spin-conserving collisions.
Independent roads: spinors sent through random flights, and the eigenvalues
of the kinetic equation on a ring of directions.
Working units below: nm, eV, ps.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

HBAR = const.hbar / const.e * 1e12                              # eV ps
H2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18        # eV nm^2
KB = const.k / const.e                                          # eV / K
BOHR = const.physical_constants["Bohr radius"][0] * 1e9         # nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]   # eV
AU_TIME = const.physical_constants["atomic unit of time"][0] * 1e12  # ps


def cross_matrix(v):
    """Matrix that turns s into v x s."""
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def directions(n):
    return 2 * np.pi * np.arange(n) / n


def spin_field(rashba_rate, dresselhaus_rate=0.0, n=16):
    """Precession vectors on the ring; the rates are 2*alpha*k and 2*beta*k."""
    a = directions(n)
    fx = rashba_rate * np.sin(a) + dresselhaus_rate * np.cos(a)
    fy = -rashba_rate * np.cos(a) - dresselhaus_rate * np.sin(a)
    return np.column_stack([fx, fy, np.zeros(n)])


def kinetic_matrix(field, out_time, forward=0.0, spin_loss=0.0):
    """Generator of precession plus collisions for spins on the ring."""
    n = len(field)
    a = directions(n)
    gain = (1 + forward * np.cos(a[:, None] - a[None, :])) / (n * out_time)
    collisions = (1 - spin_loss) * gain - np.eye(n) / out_time
    full = np.kron(collisions, np.eye(3))
    for i, v in enumerate(field):
        full[3*i:3*i+3, 3*i:3*i+3] += cross_matrix(v)
    return full


def slow_rates(matrix):
    """Three slowest decay rates: two in-plane, then out-of-plane."""
    return np.sort(-np.linalg.eigvals(matrix).real)[:3]


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------------- example parameters ----------------
mass = 0.05
density = 0.01            # nm^-2, equal to 1e12 cm^-2
mobility = 4000.0         # cm^2/Vs
alpha = 0.002             # eV nm
beta = alpha / 5          # eV nm, assumed Dresselhaus strength
temperature = 77.0        # K

k_f = np.sqrt(2 * np.pi * density)
e_f = H2_2M * k_f**2 / mass
tau = mobility * 1e-4 * mass * const.m_e / const.e * 1e12
omega = 2 * alpha * k_f / HBAR
w = omega * tau
velocity = 2 * H2_2M * k_f / mass / HBAR
free_path = velocity * tau

# leading-order law, evaluated in atomic units and converted to 1/ps
alpha_au = alpha / (HARTREE * BOHR)
k_au = k_f * BOHR
tau_au = tau / AU_TIME
rate_z = 4 * alpha_au**2 * k_au**2 * tau_au / AU_TIME
rate_in = 2 * alpha_au**2 * k_au**2 * tau_au / AU_TIME

# ---------------- precession follows from the Hamiltonian ----------------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
angle = 0.7
kx, ky = k_f * np.cos(angle), k_f * np.sin(angle)
ham = alpha * (ky * pauli[0] - kx * pauli[1])
levels = np.linalg.eigvalsh(ham)
splitting = levels[1] - levels[0]
assert abs(splitting / HBAR - omega) < 1e-9 * omega
spinor0 = np.array([0.8, 0.6 * np.exp(0.4j)])
spinor1 = expm(-1j * ham * 0.9 / HBAR) @ spinor0
spin0 = np.array([(spinor0.conj() @ p @ spinor0).real for p in pauli])
spin1 = np.array([(spinor1.conj() @ p @ spinor1).real for p in pauli])
vector = 2 * alpha / HBAR * np.array([ky, -kx, 0.0])
assert np.allclose(spin1, expm(cross_matrix(vector) * 0.9) @ spin0, atol=1e-10)

# ---------------- mean rotation of one random flight ----------------
times, weights = np.polynomial.laguerre.laggauss(20)
mean_rotation = np.zeros((3, 3))
for v in spin_field(omega):
    for t, weight in zip(times, weights):
        mean_rotation += weight * expm(cross_matrix(v) * t * tau) / 16
flight_z = 1 / (1 + w**2)
flight_in = (1 + flight_z) / 2
assert np.allclose(mean_rotation, np.diag([flight_in, flight_in, flight_z]),
                   atol=1e-9)

# ---------------- full kinetic equation for the example ----------------
generator = kinetic_matrix(spin_field(omega), tau)
full = slow_rates(generator)
finer = slow_rates(kinetic_matrix(spin_field(omega, n=32), tau))
grid_shift = np.max(np.abs(finer / full - 1))
assert grid_shift < 1e-6
assert abs(full[0] / full[1] - 1) < 1e-6
# the leading law is wrong only by a relative amount of order w^2
assert abs(full[2] / rate_z - 1) < 1.5 * w**2
assert abs(full[0] / rate_in - 1) < w**2

# the anisotropic part of the spin follows the average: tau * Omega x S
later = expm(generator * 10 * tau)
anisotropy = []
for start in np.eye(3)[[0, 2]]:
    s = (later @ np.tile(start, 16)).reshape(16, 3)
    average = s.mean(axis=0)
    guess = tau * np.cross(spin_field(omega), average)
    error = np.max(np.abs(s - average - guess)) / np.max(np.abs(guess))
    assert error < w
    anisotropy.append(np.max(np.abs(s - average)) / np.linalg.norm(average))

# ---------------- approach to the factor two, and its limits ----------------
table = []
for x in (0.05, 0.1, 0.2, 0.3):
    r = slow_rates(kinetic_matrix(spin_field(x), 1.0))
    g_z = (1 - np.sqrt(1 - 4 * x**2)) / 2
    roots = np.roots([2, -2, 2 * x**2, -x**2])
    g_in = 1 - roots[np.argmax(roots.real)].real
    assert abs(r[2] - g_z) < 1e-8 and abs(r[0] - g_in) < 1e-7
    table.append((x, r[2] / r[0]))
assert abs((table[0][1] - 2) / table[0][0]**2 - 2) < 0.03
strong = np.linalg.eigvals(kinetic_matrix(spin_field(0.6), 1.0))
assert np.min(np.abs(strong - (-0.5 + 1j * np.sqrt(0.6**2 - 0.25)))) < 1e-7

# motional narrowing: twice as many collisions, about half the decay rate
narrowed = slow_rates(kinetic_matrix(spin_field(omega), tau / 2))
narrowing_z = narrowed[2] / full[2]
narrowing_in = narrowed[0] / full[0]
assert 0.45 < narrowing_z < 0.52 and 0.45 < narrowing_in < 0.52

# ---------------- spinors through random flights ----------------
t_end = 4.0
count = 100000
rng = np.random.default_rng(12)
left = np.full(count, t_end)
# row 0 starts along +z, row 1 along +x
up = np.ones((2, count), complex)
down = np.zeros((2, count), complex)
up[1] = down[1] = np.sqrt(0.5)
while np.any(left > 0):
    dt = np.minimum(rng.exponential(tau, count), left)
    phi = rng.uniform(0, 2 * np.pi, count)
    half = alpha * k_f * dt / HBAR
    c, s = np.cos(half), np.sin(half)
    lower = np.sin(phi) - 1j * np.cos(phi)
    up, down = (c * up - 1j * s * lower.conj() * down,
                c * down - 1j * s * lower * up)
    left = left - dt
sample_z = np.abs(up[0])**2 - np.abs(down[0])**2
sample_x = 2 * (up[1].conj() * down[1]).real
err_z = sample_z.std() / np.sqrt(count)
err_x = sample_x.std() / np.sqrt(count)
propagator = expm(generator * t_end)
ring_z = (propagator @ np.tile([0, 0, 1.0], 16)).reshape(16, 3).mean(axis=0)[2]
ring_x = (propagator @ np.tile([1.0, 0, 0], 16)).reshape(16, 3).mean(axis=0)[0]
# five standard errors of the sampled mean
assert abs(sample_z.mean() - ring_z) < 5 * err_z
assert abs(sample_x.mean() - ring_x) < 5 * err_x

# ---------------- neglected effects ----------------
thermal = {}
for temp in (temperature, 300.0):
    kt = KB * temp
    mu = kt * np.log(np.expm1(e_f / kt))
    top = mu + 40 * kt

    def occupation(e):
        return 1 / (np.exp((e - mu) / kt) + 1)

    def window(e):
        return 1 / (4 * kt * np.cosh((e - mu) / (2 * kt))**2)

    assert abs(quad(occupation, 0, top, points=[mu])[0] / e_f - 1) < 1e-6
    mean_energy = (quad(lambda e: e * window(e), 0, top, points=[mu])[0]
                   / quad(window, 0, top, points=[mu])[0])
    thermal[temp] = mean_energy / e_f
    assert abs(thermal[temp] - 1 / (1 - np.exp(-e_f / kt))) < 1e-6

# Dresselhaus term: law checked at a tenth of the field, then used in full
omega_d = 2 * beta * k_f / HBAR
weak = slow_rates(kinetic_matrix(spin_field(omega / 10, omega_d / 10), tau))
law = tau / 100 * np.array([(omega - omega_d)**2 / 2, (omega + omega_d)**2 / 2,
                            omega**2 + omega_d**2])
assert np.max(np.abs(weak / law - 1)) < 2e-3
mixed = slow_rates(kinetic_matrix(spin_field(omega, omega_d), tau))

# forward-peaked scattering with the same transport time (same mobility)
forward = 0.8
peaked = slow_rates(kinetic_matrix(spin_field(omega), tau * (1 - forward / 2),
                                   forward=forward))
assert abs(peaked[2] / full[2] - 1) < 1e-6
assert abs(peaked[0] / full[0] - 1) < w**2

# spin lost in collisions: probability that adds a tenth to the in-plane rate
loss = 0.1 * w**2 / 2
lossy = slow_rates(kinetic_matrix(spin_field(omega), tau, spin_loss=loss))
assert abs(lossy[0] / full[0] - 1.1) < 0.01

# ---------------- output ----------------
show("effective mass", mass, "electron masses")
show("sheet density", density * 1e14, "cm^-2")
show("mobility", mobility, "cm^2/Vs")
show("Rashba strength alpha", alpha, "eV nm")
show("temperature", temperature, "K")
show("Fermi wave number", k_f, "nm^-1")
show("Fermi energy", e_f, "eV")
show("collision time tau", tau, "ps")
show("mean free path", free_path, "nm")
show("spin splitting 2 alpha k_F", splitting, "eV")
show("precession rate Omega", omega, "rad/ps")
show("Omega tau", w, "rad")
show("mean z factor per flight", flight_z, digits=5)
show("mean in-plane factor per flight", flight_in, digits=5)
show("leading rate 1/T_z", rate_z, "ps^-1")
show("leading rate 1/T_inplane", rate_in, "ps^-1")
show("leading T_z", 1 / rate_z, "ps")
show("leading T_inplane", 1 / rate_in, "ps")
show("full kinetic T_z", 1 / full[2], "ps")
show("full kinetic T_inplane", 1 / full[0], "ps")
show("full kinetic ratio T_inplane/T_z", full[2] / full[0], digits=5)
print(f"relative shift, 16 to 32 directions: {grid_shift:.0e}")
show("largest anisotropic part / average, spin along x", anisotropy[0], digits=3)
show("largest anisotropic part / average, spin along z", anisotropy[1], digits=3)
for x, ratio in table:
    print(f"rate ratio at Omega tau = {x:.2f}: {ratio:.5f}")
show("z rate after halving tau / before", narrowing_z)
show("in-plane rate after halving tau / before", narrowing_in)
show("time of comparison", t_end, "ps")
print(f"S_z left, random flights: {sample_z.mean():.4f} +- {err_z:.4f}")
print(f"S_z left, kinetic equation: {ring_z:.4f}")
print(f"S_z left, leading exponential: {np.exp(-rate_z * t_end):.4f}")
print(f"S_x left, random flights: {sample_x.mean():.4f} +- {err_x:.4f}")
print(f"S_x left, kinetic equation: {ring_x:.4f}")
print(f"S_x left, leading exponential: {np.exp(-rate_in * t_end):.4f}")
for temp, factor in thermal.items():
    print(f"thermal factor on both energy-averaged rates at {temp:.0f} K: {factor:.4f}")
show("assumed Dresselhaus strength beta", beta, "eV nm")
show("with beta: longer in-plane time", 1 / mixed[0], "ps")
show("with beta: shorter in-plane time", 1 / mixed[1], "ps")
show("with beta: T_z", 1 / mixed[2], "ps")
show("forward-peaking coefficient of cos(angle)", forward)
show("forward peaking: in-plane rate change",
     100 * (peaked[0] / full[0] - 1), "%", 2)
show("spin-loss probability per collision for +10% in-plane", loss, digits=2)
show("1/(k_F l)", 1 / (k_f * free_path), digits=2)
show("spin splitting / Fermi energy", splitting / e_f, digits=2)
print("no test failed")
```

Running it gives:

```
effective mass: 0.05 electron masses
sheet density: 1e+12 cm^-2
mobility: 4000 cm^2/Vs
Rashba strength alpha: 0.002 eV nm
temperature: 77 K
Fermi wave number: 0.2507 nm^-1
Fermi energy: 0.04788 eV
collision time tau: 0.1137 ps
mean free path: 66 nm
spin splitting 2 alpha k_F: 0.001003 eV
precession rate Omega: 1.523 rad/ps
Omega tau: 0.1732 rad
mean z factor per flight: 0.97087
mean in-plane factor per flight: 0.98543
leading rate 1/T_z: 0.2639 ps^-1
leading rate 1/T_inplane: 0.1319 ps^-1
leading T_z: 3.79 ps
leading T_inplane: 7.58 ps
full kinetic T_z: 3.673 ps
full kinetic T_inplane: 7.581 ps
full kinetic ratio T_inplane/T_z: 2.0644
relative shift, 16 to 32 directions: 8e-15
largest anisotropic part / average, spin along x: 0.173
largest anisotropic part / average, spin along z: 0.179
rate ratio at Omega tau = 0.05: 2.00503
rate ratio at Omega tau = 0.10: 2.02046
rate ratio at Omega tau = 0.20: 2.08799
rate ratio at Omega tau = 0.30: 2.22714
z rate after halving tau / before: 0.4882
in-plane rate after halving tau / before: 0.5001
time of comparison: 4 ps
S_z left, random flights: 0.3452 +- 0.0015
S_z left, kinetic equation: 0.3476
S_z left, leading exponential: 0.3480
S_x left, random flights: 0.5979 +- 0.0013
S_x left, kinetic equation: 0.5989
S_x left, leading exponential: 0.5899
thermal factor on both energy-averaged rates at 77 K: 1.0007
thermal factor on both energy-averaged rates at 300 K: 1.1861
assumed Dresselhaus strength beta: 0.0004 eV nm
with beta: longer in-plane time: 11.92 ps
with beta: shorter in-plane time: 5.233 ps
with beta: T_z: 3.535 ps
forward-peaking coefficient of cos(angle): 0.8
forward peaking: in-plane rate change: 0.63 %
spin-loss probability per collision for +10% in-plane: 0.0015
1/(k_F l): 0.06
spin splitting / Fermi energy: 0.021
no test failed
```
